Electron-capture barrier of a deep trap from equal-curvature configuration parabolas

**Question**

I am stuck on an exercise about electron traps in a low-k interlayer dielectric. The trap level is 3 eV below the conduction edge, the relaxation energy is 1 eV, and the configuration parabolas have equal curvature. I have to find the classical barrier for nonradiative electron capture.

Capture is downhill in energy, so why is there a barrier at all? My only guess was to subtract the relaxation energy from the depth, which gives 2 eV, but I cannot say what that number would mean. Does it matter which "level" is 3 eV deep? And would the barrier be the activation energy I would measure for filling the trap?

**Answer**

It does matter which level is meant, so I start there. I take the trap level to be the thermal level. Its depth ΔE = 3 eV is the difference between two relaxed situations: an empty trap plus an electron at rest at the local conduction edge, and a filled trap. The relaxation energy λ = 1 eV is what the lattice gives up after the electron has been captured with the atoms still in their old positions.

**The two surfaces and their crossing**

Let x be the lattice coordinate in units of the distance between the two minima, with x = 0 for the relaxed empty trap and x = 1 for the relaxed filled trap. Put the energy zero at the filled minimum. The surfaces for a free and a bound electron are

V_f(x) = ΔE + λx²
V_b(x) = λ(x − 1)².

The coefficient of the second follows from the definition of λ: just after a vertical capture at x = 0, the energy above the filled minimum is V_b(0) = λ. Equal curvature gives the first the same coefficient.

The gap between the surfaces is

V_f − V_b = ΔE + λx² − λ(x² − 2x + 1)
 = ΔE − λ + 2λx.

At x = 0 it is ΔE − λ = 2 eV. This is your number: it is the vertical energy gap in the empty-trap geometry. It is not a barrier, because it is an energy that must be disposed of, whereas a barrier must be supplied.

A nonradiative transition has no photon to carry the energy away. In the classical picture the atoms must first move to a geometry where the two electronic states have the same energy. That explains how a downhill process can have a barrier. Setting the gap to zero gives

x_c = (λ − ΔE)/(2λ) = (1 − 3)/2 = −1.

The lattice must therefore distort away from the filled-trap geometry, by as much as the distance between the minima. The energy needed, measured from the empty-trap minimum, is

B = V_f(x_c) − ΔE = λx_c²
 = (ΔE − λ)²/(4λ)
 = (3 − 1)²/4 eV = 1 eV.

This answers the exercise. For emission, the barrier from the filled minimum is

V_b(x_c) = λ(x_c − 1)² = (ΔE + λ)²/(4λ) = 4 eV.

The difference of the two barriers is [(ΔE + λ)² − (ΔE − λ)²]/(4λ) = ΔE, as it must be.

The barrier vanishes at ΔE = λ, where the crossing sits at the empty minimum. For ΔE > λ, a deeper trap has a higher capture barrier; this is the inverted regime. If λ tends to zero at fixed ΔE, B diverges, because two parabolas displaced only vertically never meet. The derivatives show how sensitive the answer is:

∂B/∂ΔE = (ΔE − λ)/(2λ) = 1
∂B/∂λ = (λ² − ΔE²)/(4λ²) = −2.

To first order, then, raising λ by 0.1 eV at fixed ΔE lowers B by 0.2 eV.

**If "level" means something else**

If 3 eV is the vertical ionization energy of the filled trap, the gap at x = 1 is ΔE + λ = 3 eV. Then ΔE = 2 eV and B = (2 − 1)²/4 = 0.25 eV. If instead 3 eV is the vertical gap in the empty geometry, then ΔE − λ = 3 eV, ΔE = 4 eV and B = (4 − 1)²/4 = 2.25 eV. The value 1 eV belongs to the thermal level.

**More than one lattice coordinate**

Suppose many modes q_i have force constants k_i that do not change on capture, and minima displaced by d_i. Then

V_f = ΔE + ½Σk_i q_i²
V_b = ½Σk_i(q_i − d_i)²
λ = ½Σk_i d_i².

The quadratic terms cancel again, leaving

V_f − V_b = ΔE − λ + Σk_i d_i q_i.

To find the lowest point of the plane where this vanishes, use a Lagrange multiplier μ. The condition k_i q_i = μk_i d_i gives q_i = μd_i. Inserting this in the gap gives ΔE − λ + 2λμ = 0, so μ equals the x_c found above. The elastic energy is μ²λ, which is the same B. It is a minimum because V_f is convex. A numerical minimization for three modes of different stiffness, with λ = 1 eV in total, also gave 1.0000 eV.

**From barrier to rate**

For weak electronic coupling M, taken as independent of the lattice coordinate, the golden rule gives a transition rate (2π/ħ)|M|²G. Here G is the probability per unit energy that the two states are resonant. I hold M fixed when comparing temperatures; a measured capture coefficient can have further temperature dependence through the carriers.

In the classical limit x has the Boltzmann weight exp(−λx²/kT), a Gaussian of variance kT/(2λ). The gap is linear in x with slope 2λ, so it is Gaussian too, with mean ΔE − λ and variance 4λ² · kT/(2λ) = 2λkT. Its density at zero gap is

G_cl = exp(−B/kT)/√(4πλkT).

With b = 1/kT, ln G_cl = −bB + ½ ln b + constant. The slope of an Arrhenius plot therefore gives the apparent energy

−d ln G_cl/db = B − 1/(2b) = B − kT/2.

At 300 K, kT = 0.02585 eV. The exponential is exp(−38.7), the square root is 0.57 eV, and G_cl ≈ 2.8×10⁻¹⁷ per eV. The classical apparent energy is 0.99 eV, close to B.

**Why the measured activation energy can be much smaller**

The classical result requires the phonon energy ħω to be well below kT. For this deep trap ħω < kT is not enough: at 300 K a mode of 0.02 eV still gives a rate about 200 times the classical one, by the formula derived below. Take one effective mode with ħω = 0.06 eV, a rough value for an oxide-like network. At 300 K this is more than twice kT, so the lattice must be treated quantum mechanically.

Define

S = λ/ħω = 1/0.06 = 16.67
p = ΔE/ħω = 3/0.06 = 50.

Energy conservation requires the final vibrational number n to exceed the initial number m by p. So we need W_p, the thermally weighted sum of the squared overlaps |⟨m|n⟩|² with n − m = p.

With ladder operators, N = a†a and s = √S, the vibrational Hamiltonians are

H_f = ħωN
H_b = ħω(a† − s)(a − s).

I have dropped the zero-point energy, which is the same for both. The shift operator U = exp[s(a† − a)] obeys UaU† = a − s, hence H_b = UH_fU†. Let P_m be the thermal occupations, and collect all the overlaps in one function of an angle θ:

C(θ) = Σ P_m|⟨m|n⟩|² exp[i(m − n)θ]
 = ⟨exp(iθN) U exp(−iθN) U†⟩.

The coefficient of exp(−ipθ) in C is W_p. Since exp(iθN) a† exp(−iθN) = a†exp(iθ), the average contains a product e^A e^K with

A = s[a†exp(iθ) − a exp(−iθ)]
K = −s(a† − a).

Their commutator is a number, [A, K] = −2iS sin θ, so e^A e^K = e^(A+K) exp(−iS sin θ). The sum has the form A + K = βa† − β*a, with

|β|² = S|exp(iθ) − 1|² = 2S(1 − cos θ).

Linear combinations of a and a† have Gaussian statistics in a thermal oscillator, so ⟨e^L⟩ = exp(⟨L²⟩/2). Here ⟨L²⟩ = −|β|²(2n̄ + 1), where n̄ is the mean phonon number. Therefore

C = exp[−S(2n̄ + 1)(1 − cos θ) − iS sin θ]
 = exp[−S(2n̄ + 1)] exp[S(n̄ + 1)e^(−iθ)] exp[Sn̄e^(iθ)].

Expand the last two exponentials and pick the terms with p more factors of e^(−iθ) than of e^(iθ):

W_p = exp[−S(2n̄ + 1)] Σ_j [S(n̄ + 1)]^(j+p) (Sn̄)^j/[(j + p)! j!].

The sum over j = 0, 1, 2, … is the series of a modified Bessel function I_p, up to a factor [(n̄ + 1)/n̄]^(p/2). With y = ħω/(2kT), the Bose distribution gives

2n̄ + 1 = coth y
(n̄ + 1)/n̄ = e^(2y)
2√[n̄(n̄ + 1)] = 1/sinh y.

The discrete final levels are spaced by ħω. Assuming they are broadened into a smooth density, we divide by this spacing:

G_q = (1/ħω) exp(−S coth y + py) I_p(S/sinh y).

As a check on the algebra, overlaps from diagonalizing the shifted oscillator in 320 basis states, summed over the 31 lowest initial levels, reproduce this formula at 300 and 400 K to within a relative difference of 10⁻⁵.

**Recovering the classical limit**

Let ħω → 0 at fixed ΔE, λ and T. Then z = S/sinh y ≈ 2λkT/(ħω)² becomes large. In the integral

I_p(z) = (1/π)∫₀^π exp(z cos φ) cos(pφ) dφ

small φ dominates. Replacing cos φ by 1 − φ²/2 in the exponent gives

I_p(z) ≈ exp[z − p²/(2z)]/√(2πz).

The leading correction to the exponent at large p is of order p⁴/z³, which vanishes as (ħω)². The parts of the exponent of G_q become

−S coth y + z = −S tanh(y/2) → −λ/(4kT)
py = ΔE/(2kT)
−p²/(2z) → −ΔE²/(4λkT).

They add up to −(ΔE − λ)²/(4λkT) = −B/kT. The prefactor 1/[ħω√(2πz)] tends to 1/√(4πλkT), so G_q → G_cl. At 600 K, ln G_q − ln G_cl is 0.0352 for a phonon of 0.004 eV and 0.0088 for 0.002 eV. Halving ħω cuts the error by about four, as expected for an error proportional to (ħω)².

At the opposite end, T → 0 means n̄ → 0, and only j = 0 survives in the sum: W_p → e^(−S)S^p/p!. This is not zero. The model rate becomes independent of temperature, although a classical lattice would be frozen below its barrier.

**What the numbers say**

For the 0.06 eV mode:

300 K: G_q/G_cl = 1.3×10⁸; apparent energy 0.13 eV
400 K: G_q/G_cl = 5.3×10⁴; apparent energy 0.24 eV
673 K: G_q/G_cl = 32; apparent energy 0.49 eV

The apparent energy has a direct meaning. Write G_q as a sum over initial levels E_m with weights exp(−bE_m)/Z, where Z is the partition function. Differentiating its logarithm gives

−d ln G_q/db = ⟨E_m⟩_capture − ⟨E_m⟩_thermal.

The first average is weighted by each level's contribution to capture. At 300 K capture therefore draws on levels that lie on average 0.13 eV, about two phonons, above the thermal mean. The thermal mean is itself below 0.01 eV, and the zero-point energy is 0.03 eV. All this is far below the 1 eV crossing. The transition occurs without the energy needed to reach the crossing, because the initial and final vibrational wavefunctions still have a small but nonzero total overlap. This is called nuclear tunnelling.

So the answer to your last question is no for these parameters: 1 eV is the correct classical barrier, but an Arrhenius plot near room temperature would not show it. Even at 673 K the apparent energy is only about half of the classical 0.97 eV.

**How this compares with a real low-k film**

Carbon-doped silicon oxide is a suitable real case to have in mind. The temperatures above stand roughly for room temperature, hot operation and a cure. The depth and relaxation energy are those of your exercise, not values calculated for an identified defect. An amorphous film has a spread of both, and several phonon energies take part. Within the one-mode model, treating the lattice classically makes the rate at 300 K too small by a factor of about 10⁸. That factor, and the apparent energy with it, depends strongly on the chosen phonon energy. At 300 K the same formula gives a factor of about 5 and 0.86 eV for ħω = 0.01 eV, about 10⁴ and 0.43 eV for 0.03 eV, and about 10¹¹ and 0.03 eV for 0.1 eV. Neither number should be carried over to a particular film. Three other assumptions shift the classical barrier, and the shifts are estimated below. They are not a measure of the change in the rate: for the 0.06 eV mode at 300 K, putting them into exp(−B/kT) would overstate it, because the lattice does not have to climb to the crossing. For example, softening the empty-trap curvature by 10% (with 0.06 eV kept on the filled surface) raises the quantum rate by a factor of about 6, whereas exp(−B/kT) rises by about 10³.

First, the electron need not start at rest. With kinetic energy ε, the energy to be disposed of is ΔE + ε. For the mean thermal value 3kT/2 = 0.039 eV at 300 K, in a parabolic band, the barrier becomes (2.039)²/4 = 1.04 eV. It rises because we are in the inverted regime. This is the barrier for one electron of that energy, not a thermal average of the rate.

Second, the curvatures may differ. Let the empty-trap curvature be c times the filled-trap one, keeping ΔE (now the difference between the surface minima) and λ on the filled surface fixed. The crossing then obeys

(c − 1)λx² + 2λx + ΔE − λ = 0

and B = cλx² at the root nearer to x = 0. For c = 0.9, x = −0.954 and B = 0.82 eV; for c = 1.1, x = −1.056 and B = 1.23 eV. A 10% mismatch thus moves the barrier by about 0.2 eV. Anharmonicity is a related concern, since the crossing lies 4 eV up the filled-trap parabola.

Third, the charge of the empty trap matters in a field F. If it is singly positive, the electron's potential energy along the downhill direction is

u(r) = −e²/(4πε₀ε_r r) − eFr.

Setting du/dr = 0 gives r² = e/(4πε₀ε_r F). At that distance the two terms are equal, so the saddle lies below the zero-field edge by

δ = 2eFr = √[e³F/(πε₀ε_r)].

For a rough optical permittivity of 2 and a high field of 1 MV/cm, r ≈ 2.7 nm and δ ≈ 0.54 eV. An electron starting at rest at the saddle has only ΔE − δ to dispose of, and its classical barrier is (2 − 0.54)²/4 eV, or about 0.5 eV. This is an energy estimate for that starting point, not a capture rate. A neutral empty trap has no such Coulomb saddle, and this correction is then absent.

The full set of values is in the numerical output below.

Computed results

```
Thermal trap depth: 3.00 eV
Relaxation energy: 1.00 eV
Crossing coordinate x (dimensionless): -1.000
Vertical gap, empty-trap geometry: 2.00 eV
Vertical gap, filled-trap geometry: 4.00 eV
Classical capture barrier: 1.0000 eV
Classical emission barrier: 4.0000 eV
Three-mode minimum barrier: 1.0000 eV
Barrier if 3 eV is vertical ionization energy: 0.2500 eV
Barrier if 3 eV is empty-geometry vertical gap: 2.2500 eV
Effective phonon energy: 0.060 eV
Huang-Rhys factor S (dimensionless): 16.67
Phonons matching trap depth p (dimensionless): 50
At 300 K: thermal energy 0.02585 eV
  classical gap density: 2.785e-17 1/eV
  quantum gap density: 3.506e-09 1/eV
  quantum/classical ratio: 1.259e+08
  classical apparent energy: 0.9871 eV
  quantum apparent energy: 0.1326 eV
At 400 K: thermal energy 0.03447 eV
  classical gap density: 3.821e-13 1/eV
  quantum gap density: 2.013e-08 1/eV
  quantum/classical ratio: 5.266e+04
  classical apparent energy: 0.9828 eV
  quantum apparent energy: 0.2393 eV
At 673 K: thermal energy 0.05799 eV
  classical gap density: 3.803e-08 1/eV
  quantum gap density: 1.226e-06 1/eV
  quantum/classical ratio: 3.223e+01
  classical apparent energy: 0.9710 eV
  quantum apparent energy: 0.4861 eV
Log density error, 0.004 eV phonon, 600 K: 0.0352
Log density error, 0.002 eV phonon, 600 K: 0.0088
Mean carrier kinetic energy at 300 K: 0.0388 eV
Barrier for that carrier: 1.0392 eV
Barrier, empty/filled curvature 0.9: 0.8199 eV
Barrier, empty/filled curvature 1.1: 1.2260 eV
Optical relative permittivity: 2.0
Electric field: 1.0 MV/cm
Charged-trap saddle distance: 2.683 nm
Charged-trap saddle lowering: 0.5366 eV
Capture barrier from lowered saddle: 0.5353 eV
```
